# The Harmonic Chain between Langevin Baths Solved by the Lyapunov Equation

## Problem

$N\ge2$ particles of mass $m$ on a line are joined to each other and to two fixed walls by springs of constant $k$, and $\omega^2=k/m$. With mass-weighted displacements $q_j=\sqrt m\,x_j$ and momenta $p_j=\sqrt m\,\dot x_j$, $q_0=q_{N+1}=0$, the classical equations of motion are

$$\dot q=p,\qquad \dot p=-\omega^2Gq-\lambda Rp+\xi .$$

$G$ is tridiagonal with $2$ on the diagonal and $-1$ beside it, and $R=e_1e_1^T+e_Ne_N^T$. The white noise acts on sites $1$ and $N$, independently, with $\langle\xi_1(t)\xi_1(t')\rangle=2\lambda k_BT_L\delta(t-t')$ and likewise $T_R$ at site $N$. Write $T_{L,R}=T(1\pm\eta)$, $\Delta T=2\eta T$, $\nu=\omega^2/\lambda^2$, and define the site temperature by $k_BT_j=\langle p_j^2\rangle$. This is the Rieder–Lebowitz–Lieb model.

(a) Derive the equation for the stationary covariance and show that its solution is unique.

(b) Solve it for any $N$.

(c) Find the heat current $J_N$ and the profile $T_j$. In what sense is the current independent of length and the profile flat?

(d) Discuss weak and strong coupling and find the $\lambda$ that maximizes the current of a long chain.

(e) Evaluate for the model parameters $m=10^5\,m_e$, $\omega=\lambda=2\times10^{-4}\,t_{\rm au}^{-1}$, $k_BT_L=2.2$ m$E_h$, $k_BT_R=1.8$ m$E_h$, $N=10$.

## Hints

1. Apply the Itô rule to $yy^T$ with $y=(q,p)$. For stability, multiply the eigenvalue equation by $u^\dagger$.
2. Subtract the equilibrium solution. What remains is linear in $\eta$ and contains commutators with $G$ that vanish away from the border of the matrix.
3. Study differences of neighbouring elements along diagonals and antidiagonals, using symmetry, antisymmetry and the mirror $j\to N+1-j$.
4. Two expressions for the first row of the momentum block close the system.

## Solution

### (a) The Lyapunov equation

Write $dy=Ay\,dt+dw$ with $\langle dw\,dw^T\rangle=D\,dt$. The Itô rule $d(yy^T)=dy\,y^T+y\,dy^T+dy\,dy^T$ gives $\dot C=AC+CA^T+D$ for $C=\langle yy^T\rangle$, so a stationary state obeys

$$AC+CA^T+D=0,\qquad A=\begin{pmatrix}0&1\\-\omega^2G&-\lambda R\end{pmatrix}.$$

$D$ has one nonzero block, $D_{pp}=2\lambda k_BT(R+\eta S)$ with $S=e_1e_1^T-e_Ne_N^T$.

An eigenvector of $A$ with eigenvalue $s$ has the form $(u,su)$ with $s^2u+s\lambda Ru+\omega^2Gu=0$. Multiplying by $u^\dagger$,

$$s^2|u|^2+s\lambda\,u^\dagger Ru+\omega^2u^\dagger Gu=0 .$$

Here $u^\dagger Gu=\sum_{j=0}^N|u_{j+1}-u_j|^2>0$. If $u^\dagger Ru>0$, the quadratic has three positive coefficients and both roots have negative real part. If $u^\dagger Ru=0$, then $u_1=0$ and $Ru=0$; row 1, $(s^2+2\omega^2)u_1-\omega^2u_2=0$, gives $u_2=0$, row 2 gives $u_3=0$, and so on to $u=0$, which is no eigenvector. Hence $e^{At}\to0$. Then $C=\int_0^\infty e^{At}De^{A^Tt}dt$ converges and solves the equation, because $AC+CA^T$ is the integral of a total derivative, equal to $-D$. The difference $\Delta$ of two solutions obeys $A\Delta+\Delta A^T=0$, so $e^{At}\Delta e^{A^Tt}$ is constant in $t$ and tends to zero, and $\Delta=0$.

With $U=\langle qq^T\rangle$, $W=\langle qp^T\rangle$, $V=\langle pp^T\rangle$, the product $AC$ has upper blocks $W^T$, $V$ and lower blocks $-\omega^2GU-\lambda RW^T$, $-\omega^2GW-\lambda RV$. Adding the transpose gives

$$W+W^T=0,\qquad V=\omega^2UG+\lambda WR,$$
$$\omega^2(GW+W^TG)+\lambda(RV+VR)=D_{pp}.$$

### (b) The solution

For $\eta=0$ the Gibbs values $U=k_BT\,G^{-1}/\omega^2$, $V=k_BT\,1$, $W=0$ satisfy all three equations. By linearity the rest is proportional to $\eta$, for any $|\eta|\le1$:

$$U=\frac{k_BT}{\omega^2}(G^{-1}+\eta X),\quad V=k_BT(1+\eta Y),\quad W=\frac{k_BT\eta}{\lambda}Z .$$

The first two equations become $Z^T=-Z$ and

$$Y=XG+ZR.\tag{1}$$

$X$ and $Y$ are symmetric, so (1) equals its transpose $GX-RZ$, which gives

$$GX-XG=RZ+ZR.\tag{2}$$

The third equation, with $W^T=-W$ and divided by $\lambda k_BT\eta$, is

$$\nu(GZ-ZG)=2S-RY-YR.\tag{3}$$

For any matrix $M$, with elements outside $1,\dots,N$ set to zero, the diagonal of $G$ cancels in the commutator:

$$(GM-MG)_{ij}=-M_{i-1,j}-M_{i+1,j}+M_{i,j-1}+M_{i,j+1}.\tag{4}$$

Since $(RM+MR)_{ij}=(R_{ii}+R_{jj})M_{ij}$, the right sides of (2) and (3) vanish for $2\le i,j\le N-1$.

**$Z$ depends on $j-i$.** Define $d_{ij}=Z_{i+1,j+1}-Z_{ij}$ for $1\le i,j\le N-1$. The interior part of (3) reads $Z_{i,j+1}-Z_{i-1,j}=Z_{i+1,j}-Z_{i,j-1}$, that is $d_{i-1,j}=d_{i,j-1}$. These relations link all neighbours along each antidiagonal, so $d_{ij}$ depends on $i+j$ and $d_{ij}=d_{ji}$. But $d$ inherits the antisymmetry of $Z$, $d_{ji}=-d_{ij}$. Hence $d=0$ and $Z_{ij}=\phi_{j-i}$ with $\phi_{-n}=-\phi_n$, $\phi_0=0$.

**First row of (3).** For $2\le j\le N-1$, (4) gives $-Z_{2j}+Z_{1,j-1}+Z_{1,j+1}=-\phi_{j-2}+\phi_{j-2}+\phi_j$, so $\nu\phi_j=-Y_{1j}$. At $(1,1)$, $-Z_{21}+Z_{12}=2\phi_1$, so $2\nu\phi_1=2-2Y_{11}$. At $(1,N)$, $-Z_{2N}+Z_{1,N-1}=0$, so $Y_{1N}=0$. With the definition $\phi_N=0$,

$$Y_{1j}=\delta_{1j}-\nu\phi_j,\qquad 1\le j\le N.\tag{5}$$

**$X$ depends on $i+j$.** The mirror matrix $P_{ij}=\delta_{i,N+1-j}$ obeys $PGP=G$, $PRP=R$, $PSP=-S$. So $(-PXP,-PYP,-PZP)$ also solves (1)–(3), and uniqueness gives $X_{N+1-i,N+1-j}=-X_{ij}$, and the same for $Y$. Define $e_{ij}=X_{i+1,j}-X_{i,j+1}$ for $1\le i,j\le N-1$. The interior part of (2) reads $X_{i+1,j}-X_{i,j+1}=X_{i,j-1}-X_{i-1,j}$, that is $e_{ij}=e_{i-1,j-1}$, so $e_{ij}=\epsilon(j-i)$. Symmetry of $X$ gives $e_{ji}=X_{i,j+1}-X_{i+1,j}=-e_{ij}$, so $\epsilon$ is odd. The mirror gives

$$e_{N-i,N-j}=X_{N+1-i,N-j}-X_{N-i,N+1-j}=-X_{i,j+1}+X_{i+1,j}=e_{ij},$$

so $\epsilon(i-j)=\epsilon(j-i)$ and $\epsilon$ is even. Hence $\epsilon=0$ and $X_{ij}=\psi_{i+j-1}$. The mirror sends $n=i+j-1$ to $2N-n$, so $\psi_{2N-n}=-\psi_n$ and $\psi_N=0$.

**First row of (2).** For $2\le j\le N-1$, the left side is $-\psi_{j+1}+\psi_{j-1}+\psi_{j+1}$ and the right side is $Z_{1j}=\phi_{j-1}$. At $(1,N)$ the left side is $-\psi_{N+1}+\psi_{N-1}=2\psi_{N-1}$ and the right side is $2\phi_{N-1}$. So $\psi_n=\phi_n$ for $1\le n\le N$.

**Closure.** For $j\le N-1$ the term $Z_{1j}R_{jj}$ in (1) vanishes, since $Z_{11}=0$ and $R_{jj}=0$ in the interior. Then $Y_{1j}=2X_{1j}-X_{1,j-1}-X_{1,j+1}=2\phi_j-\phi_{j-1}-\phi_{j+1}$, and (5) gives

$$(2+\nu)\phi_j-\phi_{j-1}-\phi_{j+1}=\delta_{j1},\qquad 1\le j\le N-1,\tag{6}$$

with $\phi_0=\phi_N=0$. Its matrix is positive definite, so there is one solution. Define $\alpha>0$ and $s_n$ by

$$\cosh\alpha=1+\frac\nu2,\qquad s_n=\frac{\sinh (N-n)\alpha}{\sinh N\alpha}.$$

The identity $\sinh(x+\alpha)+\sinh(x-\alpha)=2\cosh\alpha\sinh x$ gives $s_{n-1}+s_{n+1}=(2+\nu)s_n$ for all $n$, with $s_N=0$ and $s_0=1$. This is (6) for $j\ge2$, and for $j=1$ it reads $(2+\nu)s_1-s_2=s_0=1$. So $\phi_n=s_n$ for $1\le n\le N$, and since $s_{2N-n}=-s_n$, $\psi_n=s_n$ for $1\le n\le2N-1$. A solution of (1)–(3) exists by part (a) and these steps are necessary, so they determine $X$, $Z$ and, through (1), $Y$.

### (c) Current and profile

The Itô rule for $\tfrac12p_1^2$ shows that the bath supplies the mean power $\lambda(k_BT_L-\langle p_1^2\rangle)=\lambda k_BT\eta(1-Y_{11})=\lambda k_BT\eta\nu\phi_1$. The spring between $j$ and $j+1$ delivers to particle $j+1$ the mean power $\omega^2\langle(q_j-q_{j+1})p_{j+1}\rangle=\omega^2W_{j,j+1}$, because $W$ has zero diagonal, and this is $\omega^2k_BT\eta\phi_1/\lambda$ on each bond. The two agree since $\lambda\nu=\omega^2/\lambda$. With $T\eta=\Delta T/2$,

$$J_N=\frac{\omega^2}{2\lambda}k_B\Delta T\,\frac{\sinh(N-1)\alpha}{\sinh N\alpha}.\tag{7}$$

Writing $s_1=e^{-\alpha}(1-e^{-2(N-1)\alpha})/(1-e^{-2N\alpha})$,

$$J_\infty=\frac{\omega^2}{2\lambda}k_B\Delta T\,e^{-\alpha},\qquad \frac{J_N}{J_\infty}-1=-\frac{e^{2\alpha}-1}{e^{2N\alpha}-1}.\tag{8}$$

The current is not strictly independent of $N$. It rises with $N$ and approaches $J_\infty$ with a relative deficit falling as $e^{-2N\alpha}$. The apparent conductivity $J_NN/\Delta T$ therefore grows in proportion to $N$ once $N\alpha\gg1$, and Fourier's law fails in this model.

For $2\le j\le N-1$, (1) gives

$$Y_{jj}=2X_{jj}-X_{j,j-1}-X_{j,j+1}=2s_{2j-1}-s_{2j-2}-s_{2j}=-\nu s_{2j-1}.$$

At the ends, (5) gives $Y_{11}=1-\nu s_1$ and the mirror gives $Y_{NN}=-Y_{11}=-1-\nu s_{2N-1}$. Together,

$$T_j=T\left[1+\eta(\delta_{j1}-\delta_{jN})-\eta\nu\,\frac{\sinh(N+1-2j)\alpha}{\sinh N\alpha}\right].\tag{9}$$

For $0\le y\le x$, $\sinh(x-y)/\sinh x=e^{-y}(1-e^{-2(x-y)})/(1-e^{-2x})\le e^{-y}$. On the left half, $2\le j\le(N+1)/2$, this gives $0\le T-T_j\le T\eta\nu e^{-(2j-1)\alpha}$, and the bound is approached as $N\to\infty$ at fixed $j$. For $N\alpha\gg1$ the current is close to $J_\infty$, and the bulk lies at the mean $T=(T_L+T_R)/2$ up to deviations that, away from the middle, fall by $e^{-2\alpha}$ per site, a boundary layer of $1/(2\alpha)$ sites. At strong coupling the interior is nearly flat even in a short chain, because the deviations are bounded by $T\eta\nu$ and $\nu\ll1$, but the current then still depends on $N$. For $N\ge4$ the profile is not monotonic (for $N=2$ and $3$ it is). In that case the last term of (9) is negative at $j=2$, so the neighbour of the hot end particle is colder than the mean, and the neighbour of the cold one is warmer. The current on bond $(j,j+1)$ is fixed by the correlation $\langle q_jp_{j+1}\rangle$ and not by $T_j-T_{j+1}$: between site 2 and the middle it flows toward rising $T_j$.

### (d) Dependence on the coupling

From $e^\alpha+e^{-\alpha}=2+\nu$ follow $\nu e^{-\alpha}=(1-e^{-\alpha})^2$ and $\nu=4\sinh^2(\alpha/2)$. Using $\omega^2/\lambda=\lambda\nu=\omega\sqrt\nu$,

$$J_\infty=\frac\lambda2k_B\Delta T(1-e^{-\alpha})^2=\omega k_B\Delta T\sinh(\alpha/2)\,e^{-\alpha}.$$

For $\lambda\ll\omega$, $e^{-\alpha}\simeq1/\nu$ and $J_\infty\simeq\frac\lambda2k_B\Delta T(1-2/\nu)$. Then $T_1-T=T\eta(1-\nu e^{-\alpha})\to0$: the whole chain is at the mean, and the bath pumps against the gap $\Delta T/2$. At $\lambda=0.01\omega$, $N=20$, the numerical Lyapunov solution gives $2J/(\lambda k_B\Delta T)=0.9998=1-2\times10^{-4}$.

For $\lambda\gg\omega$, $\alpha\simeq\omega/\lambda$ and $J_\infty\simeq\frac{\omega^2}{2\lambda}k_B\Delta T(1-\omega/\lambda)$ to first order. The end particles reach $T_{L,R}$ since $\nu s_1\to0$, yet the current falls as $1/\lambda$. At $\lambda=10\omega$, $N=100$, the numerical value of $2\lambda J/(\omega^2k_B\Delta T)$ is $0.905$ against the first-order $0.9$. The layer widens to $\lambda/2\omega$ sites while its amplitude stays below $\eta\nu T$. For $N\ll\lambda/\omega$ the hyperbolic sines are linear and $s_1\simeq(N-1)/N$, a power-law dependence on length.

The maximum follows from $\frac{d}{d\alpha}\ln J_\infty=\frac12\coth(\alpha/2)-1=0$. Then $\tanh(\alpha/2)=(e^\alpha-1)/(e^\alpha+1)=\frac12$, so $e^\alpha=3$, $\nu=3+\frac13-2=\frac43$, and $\sinh(\alpha/2)=\sqrt\nu/2=1/\sqrt3$:

$$\lambda=\frac{\sqrt3}2\,\omega,\qquad J_{\max}=\frac{\omega k_B\Delta T}{3\sqrt3}=0.19245\,\omega k_B\Delta T .$$

Numerical maximization at $N=30$ gives $\lambda=0.8660\,\omega$ and the same current.

### (e) Numbers

The parameters are round model values: $k=m\omega^2=4.0\times10^{-3}\,E_h/a_0^2$, $k_BT=2.0$ m$E_h$ ($T\approx632$ K), $k_B\Delta T=0.4$ m$E_h$ ($\Delta T\approx126$ K), $\eta=0.1$, $\nu=1$. Then $\cosh\alpha=1.5$, $\alpha=0.962424$, $e^{-\alpha}=0.381966$, $e^{-2\alpha}=0.145898$, and the layer is $0.52$ sites wide. The six digits test the algebra and claim no physical accuracy: $2\hbar\omega/k_BT_R=0.22$ at the band top, and quantum statistics are left out.

The prefactor is $\omega^2/2\lambda=1.0\times10^{-4}\,t_{\rm au}^{-1}$, so

$$J_\infty=1.0\times10^{-4}\times4.0\times10^{-4}\times0.381966=1.527864\times10^{-8}\,E_h/t_{\rm au},$$

which is $2.75$ nW, a conductance of $21.8$ pW/K, or $0.191\,\omega k_B\Delta T$. The Lyapunov currents for $N=2,3,4,6$ are $1.3333$, $1.5000$, $1.5238$, $1.5278$ in $10^{-8}E_h/t_{\rm au}$. The deficits relative to $J_\infty$ from (8) are $12.7\%$, $1.8\%$, $0.27\%$ and $5.6\times10^{-5}$, and $2.6\times10^{-8}$ at $N=10$. The deficit shown for $N=40$ in the output below is formula (8), far below what the numerical solution resolves.

For the profile, $k_BT\eta\nu=0.2$ m$E_h$, and

$$k_BT_1=2.2-0.2\times0.381966=2.123607\ \text{m}E_h,$$
$$k_BT_2\simeq2.0-0.2\times0.381966\times0.145898=1.988854\ \text{m}E_h .$$

Site 3 lies $0.011146\times0.145898=0.001626$ m$E_h$ below the mean, at $1.998374$ m$E_h$. Sites 5 and 6 deviate by $\mp0.000030$ m$E_h$, and the right half mirrors the left. Of the half-difference $0.2$ m$E_h$, $0.076$ falls between bath and site 1. The slowest eigenvalue of $A$ decays at $9.5\times10^{-7}\,t_{\rm au}^{-1}$, so the stationary state is reached far more slowly than $1/\lambda$.

The numerical check printed below tests (7)–(9) against numerical Lyapunov solutions, $T_1$ and $T_2$ of (9) for $N=4$ against a symbolic solution, and the profile (9) for $N=4$ against a direct Langevin simulation. In the latter, with $N=4$, $\lambda=\omega$, $\eta=0.8$, $T_2/T=0.964\pm0.003$ against $0.962$ from (9).

## Variation 1: the Landauer route

*Obtain $J_\infty$ from a transmission function.*

With $q(t)\propto e^{-i\Omega t}$, $q(\Omega)=\mathcal G\xi(\Omega)$ and $\mathcal G=(\omega^2G-\Omega^2-i\Omega\lambda R)^{-1}$. The noise spectra are flat, so

$$\langle p_1^2\rangle=\int_{-\infty}^\infty\frac{d\Omega}{2\pi}\,2\lambda\Omega^2k_B\left(T_L|\mathcal G_{11}|^2+T_R|\mathcal G_{1N}|^2\right).$$

For $T_L=T_R$ this equals $k_BT$, so the two weights add to one and $k_BT_L-\langle p_1^2\rangle$ is $k_B\Delta T$ times the second weight. The integrand is even in $\Omega$, hence

$$J_N=k_B\Delta T\int_0^\infty\frac{d\Omega}{2\pi}\mathcal T,\qquad\mathcal T=4\lambda^2\Omega^2|\mathcal G_{1N}|^2 .$$

Put $\Omega=2\omega\sin(\theta/2)$ and $g=\lambda\Omega/\omega^2$. Then $\mathcal G^{-1}/\omega^2$ is tridiagonal with diagonal $2-\Omega^2/\omega^2=2\cos\theta$, and $-ig$ added at both ends. Without $g$ the determinants obey $D_n=2\cos\theta D_{n-1}-D_{n-2}$, $D_0=1$, $D_1=2\cos\theta$, solved by $D_n=\sin(n+1)\theta/\sin\theta$. The determinant is linear in each corner element, so it equals $D_N-2igD_{N-1}-g^2D_{N-2}$. The cofactor for $\mathcal G_{1N}$ is a triangular determinant with diagonal $-1$, of modulus one. Therefore

$$\mathcal T=\frac{4g^2\sin^2\theta}{|\sin(N+1)\theta-2ig\sin N\theta-g^2\sin(N-1)\theta|^2}.$$

Above the band, $\Omega>2\omega$, $D_N$ grows exponentially with $N$ and $\mathcal T\to0$. Inside it, for large $N$, the phase $x=N\theta$ runs through a period while $\theta$ hardly moves, and $\mathcal T$ may be averaged over $x$. The amplitude in the denominator is $\mu\sin x+\beta\cos x$ with $\mu=(1-g^2)\cos\theta-2ig$ and $\beta=(1+g^2)\sin\theta$. With $t=\tan x$,

$$\frac1\pi\int_{-\infty}^\infty\frac{dt}{|\mu|^2t^2+2\beta\,{\rm Re}\mu\,t+\beta^2}=\frac1{\sqrt{|\mu|^2\beta^2-\beta^2({\rm Re}\mu)^2}}=\frac1{2g\beta},$$

so $\bar{\mathcal T}=2g\sin\theta/(1+g^2)\le1$. Now $d\Omega=\omega\cos(\theta/2)d\theta$, $g=2\sin(\theta/2)/\sqrt\nu$, $2g\cos(\theta/2)=2\sin\theta/\sqrt\nu$ and $1+g^2=2(\cosh\alpha-\cos\theta)/\nu$, which gives

$$\frac{J}{k_B\Delta T}=\frac{\omega\sqrt\nu}{2\pi}\int_0^\pi\frac{\sin^2\theta\,d\theta}{\cosh\alpha-\cos\theta}.$$

The imaginary part of $\sum_ne^{n(i\theta-\alpha)}=1/(1-e^{i\theta-\alpha})$ gives $\sin\theta/(\cosh\alpha-\cos\theta)=2\sum_{n\ge1}e^{-n\alpha}\sin n\theta$. Orthogonality to $\sin\theta$ on $(0,\pi)$ keeps $n=1$, the integral is $\pi e^{-\alpha}$, and $J=\frac12\omega\sqrt\nu\,e^{-\alpha}k_B\Delta T$, which is (8). Setting $\bar{\mathcal T}=1$ over the band of width $2\omega$ gives the upper bound $\omega k_B\Delta T/\pi=0.318\,\omega k_B\Delta T$, above the maximum of part (d). The resistance sits in the contacts: $\bar{\mathcal T}$ contains $\lambda$ and not $N$.

## Variation 2: unequal couplings

*Find the bulk temperature and current of a long chain with $\lambda_L\ne\lambda_R$.*

The argument for $Z_{ij}=\phi_{j-i}$ survives, but the mirror symmetry used for $X$ is lost. A wave picture, valid for large $N$ with phase-dependent terms averaged away as in Variation 1, gives the answer. Take $u_j=e^{-ij\theta}+\rho e^{ij\theta}$, a wave arriving at the left end and its reflection. Site 1 obeys $(2\cos\theta-ig)u_1-u_2=0$, while the formula for $u_j$ obeys $2\cos\theta\,u_1-u_2-u_0=0$. Subtracting, $u_0=igu_1$, so $1+\rho=ig(e^{-i\theta}+\rho e^{i\theta})$ and $\rho=-(1-ige^{-i\theta})/(1-ige^{i\theta})$. Since $|1-ige^{\pm i\theta}|^2=1+g^2\pm2g\sin\theta$,

$$r=|\rho|^2=\frac{1-\chi}{1+\chi},\qquad\chi=\frac{2g\sin\theta}{1+g^2}.$$

Let $k_BT_\pm(\theta)$ be the mean energy per right- and left-moving mode. The outgoing energy is the reflected part plus an emission proportional to the bath temperature. In the Gibbs state each mode carries $k_BT$, which fixes the emission factor at $1-r$:

$$T_+=(1-r_L)T_L+r_LT_-,\qquad T_-=(1-r_R)T_R+r_RT_+ .$$

Eliminating $T_-$ gives $T_+=[(1-r_L)T_L+r_L(1-r_R)T_R]/(1-r_Lr_R)$. Inserting $1-r=2\chi/(1+\chi)$ and $1-r_Lr_R=2(\chi_L+\chi_R)/[(1+\chi_L)(1+\chi_R)]$,

$$T_+=\frac{\chi_L(1+\chi_R)T_L+\chi_R(1-\chi_L)T_R}{\chi_L+\chi_R},$$

and $T_-$ follows by exchanging $L$ and $R$. Thus

$$\frac{T_++T_-}2=\frac{\chi_LT_L+\chi_RT_R}{\chi_L+\chi_R},\qquad T_+-T_-=\frac{2\chi_L\chi_R}{\chi_L+\chi_R}\Delta T .$$

There are $N\,d\theta/2\pi$ modes of each direction, each spread over $N$ sites and moving $d\Omega/d\theta$ sites per unit time, so

$$T_{\rm bulk}=\int_0^\pi\frac{d\theta}{\pi}\,\frac{T_++T_-}2,\qquad J=k_B\int_0^{2\omega}\frac{d\Omega}{2\pi}(T_+-T_-).$$

Nothing in the uniform harmonic bulk changes $T_\pm$ along the chain, which is why the profile is flat. For equal couplings $T_++T_-=T_L+T_R$ at each $\theta$, which puts the plateau at the mean, and $T_+-T_-=\chi\Delta T$ with $\chi=\bar{\mathcal T}$ returns Variation 1. For unequal couplings each frequency is weighted toward the end with the larger $\chi$. With $\lambda_L=\omega$, $\lambda_R=0.3\,\omega$, quadrature gives $T_{\rm bulk}=T_R+0.5938\,\Delta T$ and $J=0.1497\,\omega k_B\Delta T$; the Lyapunov solution for $N=120$ gives the same digits at site 60, and the check holds sites 41 to 80 to within $0.002\,\Delta T$ of the plateau.

The derivation of part (b) also uses the uniformity of the chain. A different mass at an interior site changes that site's row and column of the mass-weighted $G$, so (4) fails in the rows and columns of that site and its two neighbours, and the structure of $Z$ and $X$ no longer follows. For $N=81$, $\lambda=\omega$ and mass $3m$ at site 41, the numerical solution gives $T_{20}=T_R+0.7965\,\Delta T$ and $T_{62}=T_R+0.2035\,\Delta T$, still mirror images about the mean, with $J=0.080\,\omega k_B\Delta T$ in place of $0.191\,\omega k_B\Delta T$. The defect splits the single plateau into two flat ones and lowers the current, which still does not fall with length: $N=41$ and $N=121$ give the same digits.

## Values computed for the example and the checks

```
m = 100000 m_e, omega = 2.0e-04 1/t_au, lambda = 2.0e-04 1/t_au, N = 10
k = 4.0e-03 Eh/a0^2
kTL = 2.2e-03 Eh, kTR = 1.8e-03 Eh, k dT = 4.0e-04 Eh
mean kT = 2.0e-03 Eh = 631.55 K, dT = 126.31 K
eta = 0.100, nu = 1.000, 2 hbar omega/kTR = 0.2222
cosh(alpha) = 1.500, alpha = 0.962424, exp(-alpha) = 0.381966
layer length 1/(2 alpha) = 0.5195 sites, exp(-2 alpha) = 0.145898
phi_1(N=10) = 0.381966001
slowest decay rate = 9.4716e-07 1/t_au
kT_1: formula 2.123607, Lyapunov 2.123607 mEh
kT_2: formula 1.988854, Lyapunov 1.988854 mEh
kT_3: formula 1.998374, Lyapunov 1.998374 mEh
kT_4: formula 1.999763, Lyapunov 1.999763 mEh
kT_5: formula 1.999970, Lyapunov 1.999970 mEh
kT_6: formula 2.000030, Lyapunov 2.000030 mEh
kT_7: formula 2.000237, Lyapunov 2.000237 mEh
kT_8: formula 2.001626, Lyapunov 2.001626 mEh
kT_9: formula 2.011146, Lyapunov 2.011146 mEh
kT_10: formula 1.876393, Lyapunov 1.876393 mEh
N = 2: J = 1.333333e-08 Eh/t_au, J/Jinf-1 = -1.273e-01
N = 3: J = 1.500000e-08 Eh/t_au, J/Jinf-1 = -1.824e-02
N = 4: J = 1.523810e-08 Eh/t_au, J/Jinf-1 = -2.654e-03
N = 6: J = 1.527778e-08 Eh/t_au, J/Jinf-1 = -5.646e-05
N = 10: J = 1.527864e-08 Eh/t_au, J/Jinf-1 = -2.558e-08
N = 40: J = 1.527864e-08 Eh/t_au, J/Jinf-1 = -2.135e-33
J_inf = 1.527864e-08 Eh/t_au = 2.7538 nW
J_inf/(k dT) = 3.819660e-05 1/t_au; conductance = 21.802 pW/K
J_inf/(omega k dT) = 0.190983; perfect contacts 1/pi = 0.318310
reduced units below (m = omega = k_B = 1)
optimum (N=30): lambda = 0.8660, J/dT = 0.192450
predicted optimum: 0.8660, 0.192450
weak lam=0.01, N=20: 2J/(lam dT) = 0.999800
strong lam=10, N=100: 2 lam J/dT = 0.904875
simulation N=4, lam=1, TL=1.8, TR=0.2, dt=0.04, 5000 replicas:
  T_1 = 1.4971 +- 0.0026, formula 1.4952
  T_2 = 0.9637 +- 0.0030, formula 0.9619
  T_3 = 1.0395 +- 0.0031, formula 1.0381
  T_4 = 0.5057 +- 0.0012, formula 0.5048
unequal lamL=1, lamR=0.3, TL=1, TR=0, N=120:
  bulk T movers 0.59380, Lyapunov T_60 0.59380
  J movers 0.14969, Lyapunov 0.14969
mass 3 at site 41 of N=81, lam=1, TL=1, TR=0:
  T_20 = 0.7965, T_62 = 0.2035, J = 0.07976
```
